Kane-model conduction mass and heavy- and light-hole absorption in GaAs

**Problem**

A zinc-blende semiconductor such as GaAs has an s-like conduction edge S and p-like valence edge states X, Y, Z. With spin these are the eight bands of the Kane model. The gap is E_g, the spin-orbit splitting of the valence edge is Δ, and the momentum matrix element P = |⟨S|p_x|X⟩| enters through the Kane energy

E_P = 2P²/m0.

All other bands act through three dimensionless numbers: F for the conduction band, γ1' and γ2' for the valence bands.

(a) Express the conduction mass m_c through E_P, E_g, Δ and F, and find the heavy- and light-hole masses.

(b) Find the absorption coefficients due to heavy holes (hh) and light holes (lh) at a photon energy 0.050 eV (50 meV) above the gap.

Take round parameters of the size suited to GaAs, not fitted to it: E_g = 1.5 eV, Δ = 0.35 eV, E_P = 25 eV, F = −1, γ1' = 1.5, γ2' = −0.25, refractive index n = 3.6. Assume spherical bands without inversion-asymmetry terms, full valence and empty conduction bands, negligible photon wave vector and no broadening. The attraction between electron and hole is left out at first and estimated at the end.

Notation: T0 = ħ²/2m0 = 0.0381 eV nm², T = T0k², ε = ħω − E_g, and α_fs = 0.0072974 is the fine-structure constant. Energies are counted from the valence edge.

**First estimate by scaling**

The k·p coupling between S and the valence states has a square of order E_P T. Divided by the gap, it shifts the conduction energy by about E_P T/E_g. Hence

m0/m_c ~ E_P/E_g = 16.7, or m_c ~ 0.06 m0.

The light hole is repelled by the same coupling and gets a similar mass. The heavy hole is taken as much heavier. The reduced masses are then μ_hh ~ 0.06 m0 and μ_lh ~ 0.03 m0.

Absorption is proportional to α_fs/(nħω), to the squared coupling to light, E_P T0, and to the density of pair states, (μ/m0T0)^(3/2) ε^(1/2). With all numerical constants set to one,

α ~ (α_fs E_P/nħω)(μ/m0)^(3/2)(ε/T0)^(1/2).

For the heavy hole this is 0.0327 × 0.0147 × 1.146 = 5.5 × 10⁻⁴ nm⁻¹, or 5500 cm⁻¹. For the light hole it is smaller by 2^(3/2), about 1900 cm⁻¹.

**Solution (a): the masses**

For the periodic part of a Bloch function the Hamiltonian contains ħ²k²/2m0 + (ħ/m0)k·p. Between real orbitals p is imaginary, so with a suitable phase of S the S–X element is i(ħ/m0)Pk_x, and likewise for Y and Z. Its square is

(ħ²k_x²/m0²)P² = (ħ²k_x²/2m0)(2P²/m0) = E_P T0k_x².

The spin-orbit term on the p states is (Δ/3)(L·σ − 1). Since L·σ = J(J+1) − 2 − 3/4, it equals 1 for J = 3/2 and −2 for J = 1/2. The edges therefore lie at 0 and −Δ.

Other bands change the conduction energy by 2F T. In the valence block they and the free-electron term together give

−T0[(γ1' − 2γ2')k² δ_ij + 6γ2' k_i k_j], with i, j = x, y, z.

Rotating k, orbitals and spins together leaves H unchanged, so the energies depend on |k| alone and k may be put along z. Then S couples to Z with the same spin. Write |1,0⟩ = Z and |1,±1⟩ = ∓(X ± iY)/√2. The state |3/2,3/2⟩ = |1,1⟩↑ contains no Z: it is a heavy hole. Lowering it gives √3|3/2,1/2⟩ = √2 Z↑ + |1,1⟩↓, so

lh = √(2/3) Z↑ + √(1/3)|1,1⟩↓,
so = √(1/3) Z↑ − √(2/3)|1,1⟩↓,

where the split-off state "so" is the orthogonal combination. The states with reversed spin behave identically.

The Z weights 2/3 and 1/3 fix the squared couplings to S. Second-order perturbation theory gives

E_c = E_g + (1 + 2F)T + (2/3)E_P T/E_g + (1/3)E_P T/(E_g + Δ).

Comparison with E_c = E_g + (m0/m_c)T yields

m0/m_c = 1 + 2F + (E_P/3)[2/E_g + 1/(E_g + Δ)].

The bracket is 1.8739 eV⁻¹, so m0/m_c = 1 − 2 + 15.616 = 14.616 and m_c = 0.0684 m0. With F = 0 and the same E_P the mass would be 0.0602 m0. Conversely, reading E_P from m_c = 0.0684 m0 with F = 0 gives 3 × 13.616/1.8739 = 21.8 eV instead of 25 eV. A value of E_P thus has meaning together with its F.

For the holes, the valence block gives −(γ1' − 2γ2')T for X and Y and −(γ1' + 4γ2')T for Z. The heavy hole has the first value. The light hole has the weighted mean

−[(2/3)(γ1' + 4γ2') + (1/3)(γ1' − 2γ2')]T = −(γ1' + 2γ2')T,

and S pushes it down by a further (2/3)E_P T/E_g. With hole masses defined by E = −(m0/m)T,

m0/m_hh = γ1' − 2γ2' = 2.00,
m0/m_lh = γ1' + 2γ2' + 2E_P/(3E_g) = 1.00 + 11.11 = 12.11.

The masses are 0.500 m0 and 0.0826 m0.

Without other bands, the valence block is just the free-electron term +T, which means γ1' = −1, γ2' = 0. The heavy-hole band then bends upwards with the free-electron mass. The eight bands alone can reproduce m_c but not a heavy hole, which is why γ1' and γ2' are needed in part (b).

**Solution (b): absorption near the edge**

Let the light have vector potential êA0 cos ωt. It replaces k by k + eA/ħ in H(k), where e is the elementary charge. To first order the perturbation is (eA0/ħ) ê·∂H/∂k cos ωt. Half of the cosine, the part e^(−iωt), drives absorption. With M = ⟨c|ê·∂H/∂k|v⟩, the golden rule gives the transition rate per volume

W = (2π/ħ)(eA0/2ħ)² S_M,
S_M = (1/V) Σ |M|² δ(E_c − E_v − ħω),

where the sum runs over k and all spin pairs. The electric field has amplitude ωA0, so the mean energy flux is I = ½ n c ε0 ω²A0², with ε0 the vacuum permittivity. The absorption coefficient is absorbed power per volume over flux:

α = ħωW/I = πe² S_M/(n c ε0 ħ²ω) = 4π²α_fs S_M/(nħω),

where the last step uses e² = 4πε0ħc α_fs.

At the edge, ∂H/∂k_x connects S and X with squared modulus E_P T0, and similarly for y and z. Keep k along z. Each heavy-hole state has weight 1/2 on X and 1/2 on Y. Each light-hole state has weights 1/6, 1/6 and 2/3 on X, Y and Z. Summed over the two hole states and the final spins, |M|² in units of E_P T0 is, for polarization x, y, z,

hh: 1, 1, 0
lh: 1/3, 1/3, 4/3.

For fixed polarization we need the mean over directions of k. The summed |M|² is a quadratic form in ê. In a spherical model its directional mean is isotropic and keeps its trace, so it equals one third of the sum over x, y, z. Both bands give (2/3)E_P T0.

The pair energy is E_c − E_j = E_g + (m0/μ_j)T0k², with 1/μ_j = 1/m_c + 1/m_j. Turning the k sum into an integral, and dividing by the slope as the delta function requires, gives the density per spin pair

D_j = (k²/2π²)/(2T0k m0/μ_j) = kμ_j/(4π²T0m0).

With k = (εμ_j/m0T0)^(1/2) this becomes

D_j = (1/4π²)(μ_j/m0T0)^(3/2) ε^(1/2).

Spin is already counted in |M|². Multiplying,

α_j = (4π²α_fs/nħω)(2E_P T0/3)D_j
= [2α_fs E_P/(3nħω)](μ_j/m0)^(3/2)(ε/T0)^(1/2).

The reduced masses follow from m0/μ_hh = 14.616 + 2.000 and m0/μ_lh = 14.616 + 12.111: μ_hh = 0.0602 m0 and μ_lh = 0.0374 m0. At ħω = 1.55 eV the first factor is 0.02180 and the last is 1.146. Hence

α_hh = 0.02180 × 0.01476 × 1.146 = 3.69 × 10⁻⁴ nm⁻¹ = 3690 cm⁻¹,
α_lh = 0.02180 × 0.00724 × 1.146 = 1.81 × 10⁻⁴ nm⁻¹ = 1810 cm⁻¹.

The sum, from unrounded values, is 5490 cm⁻¹. The ratio (μ_hh/μ_lh)^(3/2) = 2.04 is due to the density of pair states, since the mean couplings are equal. The split-off band does not contribute, because its threshold E_g + Δ = 1.85 eV lies above the photon energy.

**Solution of the full model at 0.050 eV**

The formula above is the leading term for small ε. To go beyond it, keep k along z and diagonalize. The heavy hole stays decoupled, with E_hh = −(γ1' − 2γ2')T. The other bands follow, for each spin, from a symmetric 3×3 matrix in the basis S, lh, so, with the phase i absorbed in S:

H_SS = E_g + (1 + 2F)T
H_S,lh = (2E_P T/3)^(1/2)
H_S,so = (E_P T/3)^(1/2)
H_lh,lh = −(γ1' + 2γ2')T
H_so,so = −Δ − γ1'T
H_lh,so = −2√2 γ2'T.

The last two entries follow from the X, Y and Z values used for the light hole: the weights 1/3 and 2/3 give the diagonal one, and (√2/3)(−6γ2'T) the other. One solves E_c(k) − E_j(k) = ħω for k, replaces D_j by k²/(2π²|d(E_c − E_j)/dk|), and uses the eigenvectors at that k in M. The results, with each factor relative to the edge formula, are

hh: k = 0.285 nm⁻¹, density × 1.068, coupling × 0.978, α_hh = 3850 cm⁻¹
lh: k = 0.225 nm⁻¹, density × 1.069, coupling × 0.950, α_lh = 1840 cm⁻¹.

From unrounded values, the sum is 5680 cm⁻¹ and the ratio is 2.10. Relative to the full model, the edge formula is low by only about 4% for hh and 2% for lh, because its errors in density and coupling partly cancel.

For hh both factors can be understood. As the conduction energy rises, its distance from the lh and so levels grows, so their upward push increases more slowly than T. The band flattens and the pair density rises. At the same time the conduction state loses S character. First-order mixing puts the lost weight at

(2/3)E_P T/E_g² + (1/3)E_P T/(E_g + Δ)² = 0.030

for T = 0.00309 eV. This is somewhat more than the computed loss of coupling, 0.022. Most of the difference comes from the γ2' term. For k along z, ∂H/∂k_x has an X–Z element −6γ2'T0k = 0.0163 eV nm, which connects the heavy hole to the Z part of the conduction state. To first order that part has amplitude (E_P T)^(1/2)(1/3)[2/E_g + 1/(E_g + Δ)] = 0.17, with the same sign as the S part. Relative to the S–X element (E_P T0)^(1/2) = 0.976 eV nm, it raises |M|² by 2 × 0.17 × 0.0163/0.976 = 0.006. The remaining 0.002 comes from higher orders in T, namely the larger energy denominators and the normalization of the state.

The numerical check checks the masses, the golden-rule prefactor and the edge couplings numerically. It also compares the full-model absorption with a direct three-dimensional k sum at fixed polarization; the two agree within 1%.

**Comparison**

The scaling estimate gave 5500 and 1900 cm⁻¹; the edge formula gives 3690 and 1810 cm⁻¹. The estimate lacks the factor 2/3 from averaging the coupling over directions. For hh this accounts for nearly the whole difference: 5500 × 2/3 = 3670. That the guessed reduced mass was close is an accident of these parameters. The estimate m0/μ_hh = 16.67 omits 1 + 2F = −1, the spin-orbit reduction 15.616 − 16.667 = −1.05 and the heavy-hole term +2.00, and these happen to cancel, leaving 16.62. For lh the factor 2/3 would give 1300 cm⁻¹, but the guess μ_lh = 0.03 m0 was too small. The correct 0.0374 m0 restores a factor (0.0374/0.03)^(3/2) = 1.39. The good first estimate for lh was thus a cancellation of two errors. The factor 2/3 is common to both bands and drops out of the ratio α_hh/α_lh, so the estimated ratio, 2.8 instead of 2.04, exposes the error in the masses alone.

A larger correction lies outside both calculations. Electron and hole attract each other, and light creates them at zero separation, so each pair state counts with |ψ(0)|² relative to a plane wave. For an isolated parabolic pair with static dielectric constant ε_r, relative wave number κ and Bohr radius a = 4πε0ε_rħ²/(μe²), the equation is

∇²ψ + κ²ψ + (2ηκ/r)ψ = 0, with η = 1/(κa).

Insert ψ = N e^(iκz) f(x) with x = iκ(r − z). This gives

x f'' + (1 − x)f' − iη f = 0,

whose regular solution is Kummer's function f = ₁F₁(iη; 1; x), with f(0) = 1. Far away its incident part has modulus e^(−πη/2)/|Γ(1 − iη)|. Unit incident amplitude therefore requires |N|² = e^(πη)|Γ(1 − iη)|². Since |Γ(1 − iη)|² = πη/sinh πη, the enhancement, known as the Sommerfeld factor, is

|ψ(0)|² = 2πη/(1 − e^(−2πη)).

Here η² = R_j/ε, because the pair binding energy is R_j = ħ²/(2μ_j a²) and ε = ħ²κ²/(2μ_j). With ε_r = 13, R_hh = 0.00485 eV and R_lh = 0.00301 eV. The factors are 2.3 and 2.0, and they raise the total from 5680 to about 12,000 cm⁻¹. This is an estimate, since it treats each pair as parabolic and ignores the mixing of heavy and light holes in the relative motion. It shows that the values 3850 and 1840 cm⁻¹ belong to independent electrons and holes. At this excess energy, about 10 times R_hh and 17 times R_lh, the attraction (a factor of about 2.2 in the total) matters far more than the full model's combined corrections to pair density and coupling (about 3% in the total). The factor tends to 1 only when 2πη is small, that is, for ε far above 4π²R_j.

Numbers as computed

```
Gap Eg = 1.500 eV
Spin-orbit splitting Delta = 0.350 eV
Kane energy EP = 25.00 eV
Remote terms F, g1', g2' = -1.00, 1.50, -0.25 (no unit)
Refractive index n = 3.60 (no unit)
Static dielectric constant = 13.0 (no unit)
Photon energy = 1.550 eV
Excess energy = 0.050 eV
T0 = hbar^2/(2 m0) = 0.038100 eV nm^2
Fine-structure constant = 0.0072974 (no unit)
2/Eg + 1/(Eg+Delta) = 1.87387 1/eV
m0/mc = 14.6156 (no unit)
Conduction mass = 0.06842 m0
Conduction mass, same EP but F=0 = 0.06018 m0
EP needed by closed model = 21.798 eV
Closed-model hh curvature = +1.0000 (free electron +1)
hh: m0/m = 2.0000 (no unit)
hh: hole mass = 0.50000 m0
hh: reduced mass = 0.06018 m0
hh: edge strengths x,y,z = 1.0000, 1.0000, 0.0000 EP*T0
hh: edge-formula alpha = 3686.6 1/cm
hh: full-model wave number = 0.2848 1/nm
hh: full/edge joint density = 1.0676 (no unit)
hh: full/edge strength = 0.9776 (no unit)
hh: full-model alpha = 3847.5 1/cm
hh: k-grid alpha = 3843.5 1/cm
hh: pair binding energy = 0.00485 eV
hh: Sommerfeld factor = 2.278 (no unit)
lh: m0/m = 12.1111 (no unit)
lh: hole mass = 0.08257 m0
lh: reduced mass = 0.03742 m0
lh: edge strengths x,y,z = 0.3334, 0.3334, 1.3330 EP*T0
lh: edge-formula alpha = 1807.1 1/cm
lh: full-model wave number = 0.2246 1/nm
lh: full/edge joint density = 1.0692 (no unit)
lh: full/edge strength = 0.9500 (no unit)
lh: full-model alpha = 1835.6 1/cm
lh: k-grid alpha = 1833.5 1/cm
lh: pair binding energy = 0.00301 eV
lh: Sommerfeld factor = 1.962 (no unit)
Edge-formula total alpha = 5493.7 1/cm
Edge-formula hh/lh ratio = 2.0401 (no unit)
Full-model total alpha = 5683.1 1/cm
Full-model hh/lh ratio = 2.0961 (no unit)
Total with Sommerfeld estimate = 12366 1/cm
```
